# How O2 overbinding shifts the oxygen-rich vacancy formation energy of hafnia: a numerical check

```python
"""
Result under test: if a functional overbinds O2 by Delta, while solid energies
relative to free atoms are correct, the oxygen-rich formation energy of a
neutral oxygen vacancy has the error -Delta/2 (functional minus correct).

Symbols (energies in eV):
  D     binding energy of O2, 2 E(O) - E(O2)
  W     energy to take one O atom from the crystal to a free atom
  Ef    vacancy formation energy, E(vacancy cell) - E(perfect cell) + mu_O
  mu_O  oxygen chemical potential; oxygen-rich limit E(O2)/2
  H     heat of formation of HfO2 per formula unit
All material parameters are round, rough values in the regime of hafnia.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

EV = const.e
KB = const.k / EV
RYDBERG = const.value("Rydberg constant times hc in eV")

# ---------------- rough input parameters ----------------
overbinding = 1.0
D_correct = 5.2
D_functional = D_correct + overbinding
W = 9.1
H_correct = -12.0
metal_cohesion = 6.4
formula_units = 32
temperature = 900.0
pressure_torr = 760.0
bond_length_nm = 0.12
O2_quantum = 0.20          # vibrational quantum of the molecule
lattice_quantum = 0.05     # Einstein quantum of an O atom in the crystal
site_density = 6e22        # oxygen sites per cm3
band_gap = 5.7
level_depth = 2.0          # (2+/0) vacancy level below the conduction band
kT = KB * temperature

# ---------------- total energies and definitions ----------------
oxide_atomization = -H_correct + metal_cohesion + D_correct


def total_energies(atom_hf, atom_o, binding):
    """Total energies on an arbitrary zero set by the free-atom energies."""
    oxide = atom_hf + 2 * atom_o - oxide_atomization
    perfect = formula_units * oxide
    return dict(oxide=oxide, perfect=perfect,
                vacancy=perfect + W - atom_o,
                metal=atom_hf - metal_cohesion,
                molecule=2 * atom_o - binding)


def defect_energetics(e):
    """Oxygen-rich Ef, oxygen-poor Ef and H from total energies."""
    removal = e["vacancy"] - e["perfect"]
    rich = removal + e["molecule"] / 2
    poor = removal + (e["oxide"] - e["metal"]) / 2
    heat = e["oxide"] - e["metal"] - e["molecule"]
    return rich, poor, heat


# The two functionals have different, arbitrary free-atom energies.
correct = total_energies(-1300.0, -430.0, D_correct)
functional = total_energies(-1301.3, -429.3, D_functional)
rich_c, poor_c, heat_c = defect_energetics(correct)
rich_f, poor_f, heat_f = defect_energetics(functional)
error_rich = rich_f - rich_c
error_poor = poor_f - poor_c
error_heat = heat_f - heat_c
window_c, window_f = rich_c - poor_c, rich_f - poor_f
assert abs(error_rich + overbinding / 2) < 1e-8
assert abs(rich_c - (W - D_correct / 2)) < 1e-8
assert abs(error_poor) < 1e-8
assert abs(error_heat - overbinding) < 1e-8
assert abs(window_c + heat_c / 2) < 1e-8
assert abs(window_f + heat_f / 2) < 1e-8

# Adding the overbinding back to E(O2) must restore the correct value.
repaired = dict(functional)
repaired["molecule"] += overbinding
assert abs(defect_energetics(repaired)[0] - rich_c) < 1e-8

# Other reading: solid totals literally frozen, free O atom wrong by a.
atom_error = 0.3
frozen = dict(correct)
frozen["molecule"] = 2 * (-430.0 + atom_error) - D_functional
error_frozen = defect_energetics(frozen)[0] - rich_c
assert abs(error_frozen - (atom_error - overbinding / 2)) < 1e-8

# ---------------- ideal O2 gas ----------------
mass_atom = 16.0 * const.atomic_mass
inertia = mass_atom / 2 * (bond_length_nm * 1e-9) ** 2
B_rot = const.hbar ** 2 / (2 * inertia) / EV


def rotational_sum(T):
    """Oxygen-16 ground state: odd J only, where J leaves out electron spin."""
    J = np.arange(1, 400, 2)
    return np.sum((2 * J + 1) * np.exp(-B_rot * J * (J + 1) / (KB * T)))


def gas_shift_per_atom(T, p_torr):
    """mu_O minus E(O2)/2, without zero-point energy, in eV."""
    thermal_length = const.h / np.sqrt(2 * np.pi * 2 * mass_atom * const.k * T)
    volume = const.k * T / (p_torr * const.torr)
    log_q = np.log(volume / thermal_length ** 3)
    log_q += np.log(3 * rotational_sum(T))       # 3: electron spin triplet
    log_q -= np.log1p(-np.exp(-O2_quantum / (KB * T)))
    return -KB * T * log_q / 2


assert abs(rotational_sum(temperature) / (kT / (2 * B_rot)) - 1) < 0.01
slope = (gas_shift_per_atom(298.65, 760.0)
         - gas_shift_per_atom(297.65, 760.0))
entropy = -2 * slope * EV * const.N_A            # temperature step is 1 K
# Rough measured size is 200 J/(mol K); this catches gross gas-model faults.
assert abs(entropy / 200.0 - 1) < 0.05
gas_shift = gas_shift_per_atom(temperature, pressure_torr)

# Pressure at which a correct functional would give the same mu_O.
log_p = brentq(lambda x: gas_shift_per_atom(temperature, np.exp(x))
               - gas_shift - error_rich, np.log(1e-12), np.log(1e4))
equivalent_pressure = np.exp(log_p)
pressure_factor = np.exp(-overbinding / kT)
assert abs(equivalent_pressure / pressure_torr / pressure_factor - 1) < 1e-6

# ---------------- statistical sum over whole released molecules -----------
box_sites = 4_000_000
box_removal = 4.5          # small test value, so that vacancies are countable


def vacancy_fraction(binding):
    """Crystal loses 2k atoms, gas gains k molecules; exact sum over k."""
    k = np.arange(box_sites // 2 + 1, dtype=float)
    n = 2 * k
    log_ways = (gammaln(box_sites + 1) - gammaln(n + 1)
                - gammaln(box_sites - n + 1))
    energy_per_molecule = 2 * box_removal - binding + 2 * gas_shift
    log_weight = log_ways - k * energy_per_molecule / kT
    weight = np.exp(log_weight - log_weight.max())
    return np.sum(n * weight) / np.sum(weight) / box_sites


fraction_c = vacancy_fraction(D_correct)
fraction_f = vacancy_fraction(D_functional)
effective_c = kT * np.log((1 - fraction_c) / fraction_c)
effective_f = kT * np.log((1 - fraction_f) / fraction_f)
box_error = effective_f - effective_c
box_ratio = fraction_f / fraction_c
dilute_ratio = np.exp(overbinding / (2 * kT))
assert abs(box_error + overbinding / 2) < 1e-5
# One percent allows for the slight crowding of sites in the box.
assert abs(box_ratio / dilute_ratio - 1) < 0.01

# ---------------- sizes of neglected effects ----------------
zero_point = O2_quantum / 2 / 2
levels = lattice_quantum * (np.arange(2000) + 0.5)
lattice_free_energy = -3 * kT * np.log(np.sum(np.exp(-levels / kT)))
closed_form = 3 * kT * np.log(2 * np.sinh(lattice_quantum / (2 * kT)))
assert abs(lattice_free_energy - closed_form) < 1e-9
lattice_shift = -lattice_free_energy
free_c = rich_c + gas_shift + zero_point + lattice_shift
free_f = rich_f + gas_shift + zero_point + lattice_shift
density_c = site_density * np.exp(-free_c / kT)
density_f = site_density * np.exp(-free_f / kT)
charged_shift = -2 * (band_gap / 2 - level_depth)

# ---------------- printed results ----------------
print("INPUTS (round, rough values)")
print(f"O2 overbinding: {overbinding:.1f} eV")
print(f"O2 binding, correct / functional: {D_correct:.1f} / "
      f"{D_functional:.1f} eV")
print(f"Removal energy W to a free O atom: {W:.1f} eV")
print(f"Hf metal cohesive energy: {metal_cohesion:.1f} eV per atom")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"O2 pressure: {pressure_torr:.0f} Torr")
print(f"O2 bond length: {bond_length_nm:.2f} nm")
print(f"O2 / lattice vibrational quantum: {O2_quantum:.2f} / "
      f"{lattice_quantum:.2f} eV")
print(f"Oxygen site density: {site_density:.1e} cm^-3")
print(f"Band gap / vacancy level depth: {band_gap:.1f} / "
      f"{level_depth:.1f} eV")
print("MAIN RESULT")
print(f"Oxygen-rich Ef, correct: {rich_c:.3f} eV")
print(f"Oxygen-rich Ef, functional: {rich_f:.3f} eV")
print(f"Error of oxygen-rich Ef: {error_rich:.3f} eV")
print(f"Same error converted: {error_rich / RYDBERG:.5f} Ry")
print("OTHER END OF THE WINDOW")
print(f"Oxygen-poor Ef, correct / functional: {poor_c:.3f} / "
      f"{poor_f:.3f} eV")
print(f"Heat of formation, correct / functional: {heat_c:.3f} / "
      f"{heat_f:.3f} eV per HfO2")
print(f"Width of mu_O window, correct / functional: {window_c:.3f} / "
      f"{window_f:.3f} eV")
print("LITERALLY FROZEN SOLID TOTALS")
print(f"Free-atom error a: {atom_error:.2f} eV; "
      f"error of Ef: {error_frozen:.3f} eV")
print("CONSEQUENCES AT THE ANNEAL")
print(f"Dilute concentration factor: {dilute_ratio:.1f}")
print(f"Pressure factor: {pressure_factor:.3e}")
print(f"Equivalent O2 pressure: {equivalent_pressure:.3e} Torr")
print("STATISTICAL TEST BOX (not hafnia)")
print(f"Sites: {box_sites}; removal energy: {box_removal:.1f} eV")
print(f"Vacancy fraction, correct / functional: {fraction_c:.3e} / "
      f"{fraction_f:.3e}")
print(f"Error from the sum: {box_error:.6f} eV; ratio: {box_ratio:.1f}")
print("NEGLECTED EFFECTS ON Ef")
print(f"O2 entropy at 298.15 K, 760 Torr: {entropy:.1f} J/(mol K)")
print(f"Gas thermal shift at the anneal: {gas_shift:.3f} eV")
print(f"O2 zero-point shift: {zero_point:.3f} eV")
print(f"Vibration shift, removed O atom only: {lattice_shift:.3f} eV")
print(f"Ef with these three shifts, correct / functional: "
      f"{free_c:.3f} / {free_f:.3f} eV")
print(f"Formal neutral vacancy density, correct / functional: {density_c:.1e} / "
      f"{density_f:.1e} cm^-3")
print(f"2+ minus neutral Ef at midgap: {charged_shift:.2f} eV")
print("finished without a failed check")
```

Output:

```
INPUTS (round, rough values)
O2 overbinding: 1.0 eV
O2 binding, correct / functional: 5.2 / 6.2 eV
Removal energy W to a free O atom: 9.1 eV
Hf metal cohesive energy: 6.4 eV per atom
Temperature: 900 K; kT: 0.07756 eV
O2 pressure: 760 Torr
O2 bond length: 0.12 nm
O2 / lattice vibrational quantum: 0.20 / 0.05 eV
Oxygen site density: 6.0e+22 cm^-3
Band gap / vacancy level depth: 5.7 / 2.0 eV
MAIN RESULT
Oxygen-rich Ef, correct: 6.500 eV
Oxygen-rich Ef, functional: 6.000 eV
Error of oxygen-rich Ef: -0.500 eV
Same error converted: -0.03675 Ry
OTHER END OF THE WINDOW
Oxygen-poor Ef, correct / functional: 0.500 / 0.500 eV
Heat of formation, correct / functional: -12.000 / -11.000 eV per HfO2
Width of mu_O window, correct / functional: 6.000 / 5.500 eV
LITERALLY FROZEN SOLID TOTALS
Free-atom error a: 0.30 eV; error of Ef: -0.200 eV
CONSEQUENCES AT THE ANNEAL
Dilute concentration factor: 630.8
Pressure factor: 2.513e-06
Equivalent O2 pressure: 1.910e-03 Torr
STATISTICAL TEST BOX (not hafnia)
Sites: 4000000; removal energy: 4.5 eV
Vacancy fraction, correct / functional: 6.414e-06 / 4.029e-03
Error from the sum: -0.500000 eV; ratio: 628.2
NEGLECTED EFFECTS ON Ef
O2 entropy at 298.15 K, 760 Torr: 204.9 J/(mol K)
Gas thermal shift at the anneal: -0.973 eV
O2 zero-point shift: 0.050 eV
Vibration shift, removed O atom only: 0.098 eV
Ef with these three shifts, correct / functional: 5.675 / 5.175 eV
Formal neutral vacancy density, correct / functional: 9.9e-10 / 6.3e-07 cm^-3
2+ minus neutral Ef at midgap: -1.70 eV
finished without a failed check
```
